Point of zero charge of silicon nitride and its lowering by oxidation

**Problem**

A silicon nitride film in water carries two kinds of reactive surface site. Silanols are amphoteric: SiOH can take up a proton or lose one. Primary amines are basic: SiNH₂ can take up a proton. The acid constants, in mol/L, are

K₁: SiOH₂⁺ ⇌ SiOH + H⁺

K₂: SiOH ⇌ SiO⁻ + H⁺

K_N: SiNH₃⁺ ⇌ SiNH₂ + H⁺

with pK = −log₁₀K. A fraction f of all sites are amines and 1 − f are silanols. Take the sites as independent except through the mean surface potential ψ₀. The dissolved salt is monovalent and does not bind to the sites. The film holds no fixed charge and no electric field, and nitrogen bonded to two or three silicon atoms is inert.

"Oxidation" here means the net replacement of surface nitrogen by oxygen. In water the reaction is a hydrolysis, SiNH₂ + H₂O → SiOH + NH₃.

(a) Find the mean charge per site, and show that the surface potential vanishes at the point of zero charge (PZC).

(b) Derive the equation for the PZC and determine how many solutions it has.

(c) Determine how the PZC moves when amines are converted to silanols.

(d) For K₁ ≫ K₂ ≫ K_N, find simple forms for the PZC over the range of f.

(e) A film with f₀ = 0.50 is converted in stages, one silanol per amine. Use pK₁ = −1, pK₂ = 7, pK_N = 10, 5×10¹⁴ sites/cm², 10 mmol/L salt and 25 °C. Find the PZC at each stage, and the conversion at which the surface charge changes sign in a bath of pH 6.

(f) Estimate how far the neglected effects move the result.

**Solution**

**(a) Site charges and surface potential**

Let h be the proton activity at the surface. Protons are in equilibrium between surface and bulk, so kT ln h + eψ₀ equals kT ln(10^(−pH)), and

h = 10^(−pH) exp(−eψ₀/kT).

Mass action gives the populations relative to the neutral form of each site:

[SiOH₂⁺]/[SiOH] = h/K₁ ≡ p

[SiO⁻]/[SiOH] = K₂/h ≡ m

[SiNH₃⁺]/[SiNH₂] = h/K_N.

The mean charges of a silanol and an amine, in units of e, are therefore

s = (p − m)/(1 + p + m)

a = h/(h + K_N),

and the mean charge per site is

F = (1 − f)s + f a.

With N sites per area, the surface charge density is σ = eNF.

This charge is balanced by the diffuse layer. Write y = eψ/kT, let n be the bulk number density of each ion and ε the permittivity of water. In mean field the ionic charge density is en(e^(−y) − e^(y)) = −2en sinh y. Poisson's equation then reads

d²y/dz² = κ² sinh y, κ² = 2ne²/(εkT).

Multiply by 2 dy/dz and integrate from the bulk, where y and dy/dz vanish:

(dy/dz)² = 2κ²(cosh y − 1) = 4κ² sinh²(y/2).

The potential decays away from the surface, so dy/dz = −2κ sinh(y/2). Gauss's law with no field in the film gives σ = −ε dψ/dz at z = 0, or

σ = (2εκkT/e) sinh(eψ₀/2kT).

Hence σ = 0 requires ψ₀ = 0. At the PZC, h is simply the bulk activity 10^(−pH), and neither the salt level nor the site density N enters the condition F = 0. A charge-free Stern layer of capacitance C adds a potential drop σ/C, which also vanishes at σ = 0.

**(b) The equation for the PZC**

Multiplying the numerator and denominator of s by K₁h gives

s = (h² − K₁K₂)/(h² + K₁h + K₁K₂).

Set F = 0 and multiply by both denominators, which are positive:

(1 − f)(h² − K₁K₂)(h + K_N) + f h(h² + K₁h + K₁K₂) = 0.

The h³ terms add to (1 − f) + f = 1. The terms linear in h add to −(1 − f)K₁K₂ + fK₁K₂. The result is

h³ + [(1 − f)K_N + fK₁]h² − (1 − 2f)K₁K₂h − (1 − f)K₁K₂K_N = 0.

To count the positive roots, look at how F varies with h. Since dp/d ln h = p and dm/d ln h = −m,

ds/d ln h = (p + m)/(1 + p + m) − (p − m)²/(1 + p + m)²

= (p + m + 4pm)/(1 + p + m)² ≡ v_s > 0.

For the amine, da/d ln h = hK_N/(h + K_N)² = a(1 − a) > 0. Thus

dF/d ln h = (1 − f)v_s + f a(1 − a) ≡ V > 0.

V is the variance of the charge averaged over the sites: the first term of ds/d ln h is the mean square charge of a silanol, and the second is its squared mean. As h rises from zero to infinity, F rises steadily from −(1 − f) to +1. For 0 ≤ f < 1 it crosses zero once, so there is one PZC. For f = 1, F = a is positive at every finite pH and there is no PZC.

**(c) Effect of conversion**

Along the line F = 0, a small change of composition obeys

V d ln h + (a − s) df = 0.

At the PZC, s = −f a/(1 − f), so a − s = a/(1 − f). With pH = −ln h/ln 10,

dpH_pzc/df = a/[(1 − f)V ln 10] > 0.

Removing amines therefore lowers the PZC. The proof needs no assumption about how strong a base the amine is. The reason is visible in the signs: at the old PZC the amines are positive on average and the silanols are not, so exchanging an amine for a silanol leaves the surface negative. More protons, hence a lower pH, are needed to restore neutrality.

If a fraction x of the amines is converted and each leaves ν silanols, then

f = f₀(1 − x)/[1 + (ν − 1)f₀x].

The amine-to-silanol ratio is f₀(1 − x)/(1 − f₀ + νf₀x). Its numerator falls with x and its denominator does not, so f falls and the PZC falls with it.

**(d) Limiting forms**

*No amine.* With f = 0 the balance is h² = K₁K₂, so pH_pzc = (pK₁ + pK₂)/2.

*Trace amine.* Suppose K₂ ≪ h ≪ K₁ and h ≫ K_N. Then a ≈ 1 and s ≈ h/K₁ − K₂/h. Write h = √(K₁K₂) e^(−u), which makes K₂/h = √(K₂/K₁) e^(u) and h/K₁ = √(K₂/K₁) e^(−u). The balance becomes

2√(K₂/K₁) sinh u = f/(1 − f),

pH_pzc = (pK₁ + pK₂)/2 + (1/ln 10) arsinh{[f/(1 − f)]√(K₁/K₂)/2}.

The amine begins to matter at f ≈ 2√(K₂/K₁), which is 2×10⁻⁴ for the given constants.

*Amine above trace level, f clearly below 1/2.* Protonated silanols are now negligible and a ≈ 1. Each charged amine is matched by one SiO⁻:

(1 − f)K₂/(h + K₂) = f, hence h = K₂(1 − 2f)/f,

pH_pzc = pK₂ + log₁₀[f/(1 − 2f)].

*Equal numbers.* At f = 1/2 the linear term of the cubic vanishes. Since h and K_N are far below K₁, what remains is K₁h²/2 ≈ K₁K₂K_N/2, so pH_pzc ≈ (pK₂ + pK_N)/2.

*f clearly above 1/2.* Nearly all silanols are ionized, s ≈ −1, and only part of the amines may be charged:

f h/(h + K_N) = 1 − f, hence h = K_N(1 − f)/(2f − 1),

pH_pzc = pK_N + log₁₀[(2f − 1)/(1 − f)].

This grows without bound as f → 1, in agreement with (b). At f = 0.7 it gives 10.125, against 10.126 from the full equation.

**(e) The converted film**

For half conversion, f = 0.50 × 0.5 = 0.25. The middle form gives h = 10⁻⁷ × 0.5/0.25 = 2×10⁻⁷ mol/L, or pH 6.70. The full equation gives these values:

x = 0: f = 0.50, PZC 8.50
x = 0.20: f = 0.40, PZC 7.30
x = 0.50: f = 0.25, PZC 6.70
x = 0.90: f = 0.05, PZC 5.74
x = 0.99: f = 0.005, PZC 4.70
x = 0.999: f = 0.0005, PZC 3.72
x = 1: f = 0, PZC 3.00

Complete conversion lowers the PZC by 5.5 pH units. If each amine left two silanols, half conversion would give f = 0.20 and a PZC of 6.52 instead of 6.70.

The fall is steep at both ends. The slope formula explains this through V, which measures how readily the sites change their charge. At the start, 97 % of the amines are charged, 2.4×10¹⁴ per cm², and as many silanols are ionized. Zero net charge is thus far from an uncharged surface. Few sites are left to respond, V is small, and dpH/df is 28. At f = 0.25 many silanols are still neutral but ready to ionize, and the slope is 3.5. With no amine left, nearly all silanols are neutral over a wide pH range. Then V ≈ 2√(K₂/K₁) = 2×10⁻⁴ and the slope is about 2200. The last 1 % of the original amines accounts for 1.7 pH units.

In the bath at pH 6, consider the point where ψ₀ = 0. There K₂/h = 0.1, so s = −0.1/1.1 = −0.0909, while a = 0.9999. Setting F = 0 gives

f = −s/(a − s) = 0.0909/1.0908 = 0.0833,

x = 1 − 0.0833/0.50 = 0.833.

The surface is positive below 83 % conversion and negative above it.

Away from the PZC, the site charge and the diffuse-layer charge must be solved together. At x = 0 and pH 6 the solution without a Stern layer is ψ₀ = 108.8 mV. It can be verified from both sides. The potential raises the surface pH by 108.8/59.2 = 1.84, to 7.84. There s = −0.873 and a = 0.993, so F = 0.060. Multiplied by eN = 80.1 μC/cm², this is 4.8 μC/cm². On the solution side, the Debye length 1/κ = 3.04 nm gives 2εκkT/e = 1.17 μC/cm², and 1.17 × sinh(108.8/51.4) is again 4.8 μC/cm². At x = 0.99 the charge is −1.09 μC/cm² and the potential −42.6 mV.

A Stern layer of 20 μF/cm², a rough typical value, reduces these charges to 1.53 and −0.58 μC/cm². The diffuse-layer potentials become 55.6 and −24.5 mV. The signs and the PZC are unchanged.

**(f) What the model leaves out**

*Forces between neighbouring sites.* The mean site spacing is 0.447 nm. With the average of the permittivities of water and nitride, two adjacent unit charges interact by 2.9 kT before screening, so independence is a poor assumption at close range. Summing over all charge states of a square of four sites, with screened Coulomb forces, shifts the PZC by −0.50 at x = 0.50. At x = 0, with like sites on the diagonals, the shift is negligible. SiOH₂⁺ is very rare there, so each site has in effect one neutral and one charged state. At pH = (pK₂ + pK_N)/2 the charged states SiO⁻ and SiNH₃⁺ have equal weights K₂/h = h/K_N relative to the neutral ones. Exchanging the two kinds of site and reversing all charges then leaves the weight of every charge state unchanged, so the mean charge is still zero at this pH. At x = 0.99, one amine surrounded by eight silanols, with 191 further silanols taken as independent, gives −0.10. These clusters are smaller than the screening length of about 7 site spacings, so they show the size of the effect but not its second digit. On periodic square lattices of 256 and 400 randomly arranged sites, the same forces give about −0.46 at x = 0.50 and −0.14 at x = 0.99.

*Fixed charge in the film.* A positive charge of 10¹² per cm² adds 0.002 e per site. In this and the next case the quantity followed is the pH of zero diffuse-layer charge, which no longer coincides with zero proton charge. If the surface sites alone balance the fixed charge at that pH, with no share taken by the substrate under the film, the shift is +0.03 at x = 0 and +0.15 at x = 0.99, but +1.3 on the fully converted surface. There 2√(K₂/K₁) sinh u = 0.002 gives u = arsinh 10 = 3.0, and 3.0/ln 10 = 1.3.

*Cation binding.* With a rough binding constant of 1 L/mol on SiO⁻ and the bound cation in the plane of the sites, the shift is at most +0.07 among x = 0, 0.50 and 0.99. If the cation instead sits across a charge-free layer of capacitance C, the sites carry −0.39 μC/cm² at x = 0 when the diffuse charge vanishes, so ψ₀ is no longer zero. The shift at x = 0 then grows to +0.13 for C = 100 μF/cm² and to +0.40 for C = 20 μF/cm²; at x = 0.50 it is +0.04 and +0.17.

*Temperature.* Take rough deprotonation enthalpies of 20 kJ/mol for SiOH and 50 kJ/mol for the amine, with pK₁ held fixed. A bath at 45 °C then lowers the PZC by 0.39 at x = 0 and by 0.22 at x = 0.50 and 0.99.

*Acid constants.* An error of one unit in pK₂ moves the PZC by 0.5 at x = 0 and by 1.0 at x = 0.50 and 0.99. The same error in pK_N moves it by 0.5 at x = 0 and negligibly at the two later stages. This follows from the forms in (d), where pK_N drops out once silanols are in the clear majority. An error of one unit in pK₁ is negligible at these three stages but moves the PZC of the fully converted surface by 0.5.

For real nitride films in polishing or cleaning baths, the site density and acid constants used here are rough typical values. The starting fraction of 0.50 is a deliberately amine-rich choice; films that have stood in air or water usually carry an oxidized surface and fewer amines. Real surfaces also have a spread of site environments and interacting neighbours. Taken one at a time, the effects estimated above move the pH of zero charge by up to about one unit, and by more for a nearly amine-free film with fixed charge. Effects that act in the same direction can add up to a larger shift. The conversion at which the charge changes sign at pH 6 is far less certain than the figure of 83 % suggests: the same calculation gives 33 % with pK₂ = 6 and 98 % with pK₂ = 8. The neighbour forces alone, on a lattice of randomly arranged sites, put the PZC near 6.2 at x = 0.50 and near 5.5 at x = 0.84, so they move the sign change to an earlier stage between these two. A measured zeta potential refers to a plane some distance into the liquid, so it should be compared with the diffuse-layer potential rather than with ψ₀. The numerical output below lists the values at more digits than these uncertainties justify for a real film.

Computed values

```
pK1, pK2, pKN (rough inputs): -1.0, 7.0, 10.0
site density: 5.0e+14 per cm2; salt: 10 mmol/L; T: 298.15 K
relative permittivity, water and nitride: 78.4, 7.0
Debye length: 3.04 nm
converted x | amine fraction f | PZC (pH) | dpH/df
  0.000 | 0.5000 | 8.500 | 28.34
  0.200 | 0.4000 | 7.298 | 5.375
  0.500 | 0.2500 | 6.699 | 3.471
  0.900 | 0.0500 | 5.745 | 9.65
  0.990 | 0.0050 | 4.704 | 87.67
  0.999 | 0.0005 | 3.716 | 807.4
  1.000 | 0.0000 | 3.000 | 2172
x = 0.5, two silanols per amine: f = 0.200, PZC = 6.523 pH
total PZC drop, x = 0 to 1: 5.50 pH
trace form at f = 0.005: 4.701 pH
middle form at f = 0.25: 6.699 pH
amine-rich form at f = 0.7: 10.125 pH; full root: 10.126 pH
start, at PZC: h = 3.162e-09 mol/L, charged share of amines = 0.9693
start, at PZC: SiNH3+ density = 2.42e+14 per cm2
bath pH 6.0: s = -0.09091, a = 0.99990
charge reversal in bath: f = 0.0833, converted x = 0.833
salt curves (1 and 100 mmol/L) at f = 0.050 cross at pH 5.745
Stern capacitance (rough input): 20 uF/cm2
x = 0.00, no Stern layer: 4.80 uC/cm2, surface 108.8 mV
x = 0.00, Stern layer: 1.53 uC/cm2, surface 132.2 mV, diffuse 55.6 mV
x = 0.99, no Stern layer: -1.09 uC/cm2, surface -42.6 mV
x = 0.99, Stern layer: -0.58 uC/cm2, surface -53.5 mV, diffuse -24.5 mV
site spacing: 0.447 nm; unscreened neighbour energy: 2.93 kT
rough inputs: film charge 1e+12 per cm2, cation binding 1 L/mol
rough inputs: enthalpies 20 (SiOH), 50 (amine) kJ/mol; warm bath 318.15 K
shifts in pH units: neighbours | film charge | cation binding | warm bath | pK2+1 | pKN+1
  x = 0.00: -0.000 | +0.029 | +0.068 | -0.385 | +0.500 | +0.500
  x = 0.50: -0.502 | +0.005 | +0.002 | -0.221 | +0.997 | +0.000
  x = 0.99: -0.100 | +0.147 | +0.000 | -0.220 | +1.000 | +0.000
x = 1.00, film charge alone shifts zero charge by +1.303 pH
```
